HOPPING BETWEEN j = 1/2 STATES ON EDGE-SHARING OCTAHEDRA

Student: Two ruthenium sites in α-RuCl3 share two chlorine neighbours. Each chlorine offers a path from one metal to the other. Why should the j = 1/2 states gain no hopping from those paths?

Lecturer: Because the two paths enter with opposite signs once spin-orbit coupling has fixed the orbitals. We need premises first.

1. Each metal sits in a regular octahedron, and all octahedra have the same cubic axes x, y, z.
2. The metal keeps its three t2g orbitals yz, xz and xy, at energy ε_d. The eg orbitals are dropped.
3. Each ligand has three p orbitals at energy ε_p, with Δ = ε_d − ε_p > 0. Ligand-ligand hopping is dropped.
4. All orbitals are real and orthonormal, and hopping integrals are two-centre Slater-Koster integrals, independent of spin.
5. Ligand paths are kept to second order in V_pdπ, with spin-orbit coupling and direct metal hopping left out of the energy denominator.

Put metal M1 at (0, 0, 0), metal M2 at (a, a, 0), ligand L1 at (a, 0, 0) and ligand L2 at (0, a, 0). The bond lies in the plane normal to z, so it is called a z bond. I write T_bc = ⟨b on M2|H|c on M1⟩. These are matrix elements of H itself, with no extra minus sign.

Student: Start with the direct part. How do you get it without quoting a table?

Lecturer: Rotate to the bond axis. Let ξ = (x + y)/√2 run along the bond and η = (y − x)/√2 across it. Then x = (ξ − η)/√2 and y = (ξ + η)/√2. With a common radial factor omitted, the normalised orbitals become

yz = √3 yz = (√3 ξz + √3 ηz)/√2
xz = √3 xz = (√3 ξz − √3 ηz)/√2
xy = √3 xy = (√3/2)(ξ² − η²),

where the left-hand names denote orbitals and the middle expressions are functions of position.

About the ξ axis, √3 ξz is a π orbital and √3 ηz is a δ orbital. The σ orbital is (2ξ² − η² − z²)/2, and the second δ orbital is (√3/2)(η² − z²). Matching the coefficients of ξ², η² and z² gives

xy = (√3/2) σ − (1/2) δ.

In the two-centre approximation the bond has axial symmetry, so each bond-axis orbital hops to its own copy alone, with V_ddσ, V_ddπ or V_ddδ. Therefore

t1 = T(yz,yz) = T(xz,xz) = (V_ddπ + V_ddδ)/2
t3 = T(xy,xy) = (3V_ddσ + V_ddδ)/4
direct T(yz,xz) = direct T(xz,yz) = (V_ddπ − V_ddδ)/2.

The elements joining xy to yz or xz vanish, because they have no bond-axis orbital in common.

Student: So there is xz-yz hopping even before chlorine enters?

Lecturer: Yes, whenever V_ddπ and V_ddδ differ. We must carry that term along. Now add the ligands. Write the Schrödinger equation in blocks, with d for the metal amplitudes and p for the ligand amplitudes:

(E − ε_p) p = H_pd d, hence p = H_pd d/(E − ε_p).

Substitute this into the metal equation and set E = ε_d in the denominator, as premise 5 allows. The ligands then add H_dp H_pd/Δ to the metal Hamiltonian.

Student: That product also returns an electron to the metal it came from. Could it split the t2g level?

Lecturer: Count the ligands. Each t2g orbital lies in a coordinate plane and has a π coupling to one p orbital on each of the four ligands in that plane. On any one ligand, different t2g orbitals couple to different p orbitals. With six equivalent ligands, the same-site term is 4V_pdπ²/Δ times the unit matrix. It shifts the three orbitals together.

Student: And the path from one metal to the other?

Lecturer: Take a metal displaced from a ligand along +x. Its xz orbital couples to p_z with V_pdπ, and its xy orbital couples to p_y with V_pdπ. Its yz orbital is of δ type about x and couples to no p orbital. The p_x orbital is of σ type and couples to no t2g orbital. If the metal is displaced along −x instead, the coupling changes sign, because xz and xy are odd in x. The same rules hold along y with x and y exchanged.

Follow L1. It lies at +x from M1, so M1 is displaced from it along −x, and xz on M1 couples to p_z with −V_pdπ. M2 is displaced from L1 along +y, so p_z couples to yz on M2 with +V_pdπ. Define τ = V_pdπ²/Δ. Then

path through L1: T(yz,xz) = −τ.

For L2 the roles are exchanged. M1 is displaced along −y and M2 along +x:

path through L2: T(xz,yz) = −τ.

Student: Doesn't xy also reach both ligands?

Lecturer: It does, but it changes p orbital at the corner. On L1, xy of M1 couples to p_y, while xy of M2 couples to p_x. These are orthogonal orbitals at the same site, so the path is broken. On L2 the two are exchanged, with the same outcome. The ligand paths therefore give xz-yz hopping alone.

In the order yz, xz, xy the full matrix is

T = [ t1  t2  0 ]
    [ t2  t1  0 ]
    [ 0   0   t3 ]

with t2 = (V_ddπ − V_ddδ)/2 − V_pdπ²/Δ.

Student: Your t2 doesn't look like zero.

Lecturer: It need not be zero. The cancellation comes from the spin-orbit states, so let us construct them. For one electron take H_so = λ L·S with λ > 0, L in units of ħ, and S = σ/2. From L_z = −i(x ∂/∂y − y ∂/∂x) we get

L_z xz = i yz, L_z yz = −i xz.

L_z xy has no t2g part. The other components follow by cyclic permutation of x, y and z. In this space −L obeys the angular-momentum algebra with l = 1. Coupling −L to spin 1/2 gives j = 1/2 and j = 3/2, which is the meaning of j here.

I claim that the doublet is

|ψ_s⟩ = (1/√3)( |yz⟩σ_x + |xz⟩σ_y + |xy⟩σ_z )|s⟩, s = ↑ or ↓.

Student: You can't just announce it. Show me that it is an eigenstate.

Lecturer: Apply L·S and collect the part with yz. It receives i from L_z acting on xz and −i from L_y acting on xy. The spin factor, before the common 1/√3, is

(i/2)(σ_zσ_y − σ_yσ_z) = (i/2)(−2iσ_x) = σ_x.

This is the factor with which yz started. Cyclic permutation gives σ_y for xz and σ_z for xy. Hence L·S|ψ_s⟩ = |ψ_s⟩, and the doublet has energy +λ relative to the t2g level. The trace of L·S is zero, so the four remaining states, which form the j = 3/2 multiplet, have energy −λ/2. With five electrons filling these levels from below, four occupy the quartet and one occupies the doublet.

Written out, the spin-up member is

|ψ_↑⟩ = ( |yz,↓⟩ + i|xz,↓⟩ + |xy,↑⟩ )/√3.

Student: Now project the hopping. I want to see where the cross term dies.

Lecturer: The hopping leaves spin alone, and the Pauli matrices are Hermitian. With b and c running over the three orbitals, and σ_b the Pauli matrix attached to orbital b,

⟨ψ_s' on M2|H|ψ_s on M1⟩ = (1/3) Σ_bc T_bc ⟨s'|σ_bσ_c|s⟩.

The diagonal terms use σ_b² = 1 and give (t1 + t1 + t3)/3. The cross terms are

(t2/3)(σ_xσ_y + σ_yσ_x) = 0,

because different Pauli matrices anticommute. The result is

t_edge = (2t1 + t3)/3 = V_ddσ/4 + V_ddπ/3 + 5V_ddδ/12,

multiplied by the unit matrix in s. Both contributions to t2 have gone, the ligand one and the direct one.

Student: What if I block one chlorine path? Does the other still cancel by itself?

Lecturer: No. Using σ_xσ_y = iσ_z, the separate contributions are

L1: −(τ/3) σ_xσ_y = −iτσ_z/3
L2: −(τ/3) σ_yσ_x = +iτσ_z/3.

Each is nonzero and depends on the pseudospin s. Their sum vanishes. The cancellation is therefore interference between two paths.

Student: Is the equality of those paths an accident of your signs?

Lecturer: It follows from inversion through the bond centre. Inversion exchanges M1 and M2 and leaves d orbitals unchanged, so ⟨b on M2|H|c on M1⟩ = ⟨b on M1|H|c on M2⟩. The orbitals and hopping integrals are real, so the right-hand side equals ⟨c on M2|H|b on M1⟩. Thus T_bc = T_cb. For any real symmetric T the same Pauli algebra leaves one third of its trace.

Student: But a layer has three bond directions, and yours points along x + y. Does the result survive on a bond along x − y?

Lecturer: Reverse the x axis. The orbitals xz and xy change sign, so t2 changes sign, while t1 and t3 stay as they are. The trace is unchanged. The bonds along x − y, y − z and z − x all lie in the plane normal to x + y + z, and cyclic permutation of the axes carries one into the next. The projected hopping is (2t1 + t3)/3 on all three.

Student: Then where does the electron go? The ligands certainly move an xz electron to yz.

Lecturer: They move it into the other multiplet. Let the ligand part of T act on the doublet:

T_lig|ψ_s⟩ = −(τ/√3)( |yz⟩σ_y + |xz⟩σ_x )|s⟩.

Its squared norm is 2τ²/3, and we have just shown that its overlap with the doublet is zero. All of it lies in the j = 3/2 quartet, with amplitude √(2/3) τ. The cancellation removes hopping from j = 1/2 to j = 1/2; it doesn't remove the ligand-assisted motion.

Student: Compare that with a straight bond. Perhaps the doublet is simply bad at hopping through ligands.

Lecturer: Put M1, one ligand and M2 in a row along x, and drop direct metal hopping for this case. M1 is displaced from the ligand along −x and M2 along +x. The orbital xz uses p_z at both ends, and xy uses p_y at both ends. Each path gives (−V_pdπ)(+V_pdπ)/Δ = −τ. The yz orbital has no path. So T is diagonal with entries 0, −τ, −τ, and one third of its trace is

t_180 = −(2/3)V_pdπ²/Δ.

The size is (2/3)V_pdπ²/Δ. The doublet does hop through a ligand when the bond is straight. At the 90° corner the orbital label changes, and the two changed-label paths cancel.

Student: Give me numbers for the chloride, and tell me what they rest on.

Lecturer: They rest on assumed parameters for a model α-RuCl3 bond with the geometry above. I assume V_ddσ = −0.20 eV, V_ddπ = 0.10 eV, V_ddδ = −0.02 eV, V_pdπ = 0.90 eV and Δ = 5.0 eV. The steps are

τ = V_pdπ²/Δ = 162 meV
t1 = (V_ddπ + V_ddδ)/2 = 40.0 meV
t2 = (V_ddπ − V_ddδ)/2 − τ = −102 meV
t3 = (3V_ddσ + V_ddδ)/4 = −155 meV
t_edge = (2t1 + t3)/3 = −25.0 meV.

Student: So t2 is larger in size than the final answer, and yet it contributes nothing to it?

Lecturer: Yes, by the anticommutator. For a hypothetical straight bond with the same V_pdπ and Δ, t_180 = −2τ/3 = −108 meV. In this model the edge-sharing hopping is 0.231 times the straight-bond hopping, and it comes entirely from direct metal-metal integrals.